\section*{Why indium trichloride favours InN deposition in a hydrogen-free carrier}

\section{The wrong chloride, or the wrong comparison}

Suppose that a reactor for indium nitride is fed with indium monochloride, InCl, and ammonia. At 800 K, with 1 Torr of InCl and 100 Torr of ammonia in nitrogen, the model below allows 0.14 Torr of the chloride to deposit. The remaining 86 percent is still in the gas at equilibrium. Faster transport to the surface cannot remove this limit on the overall conversion of the gas. With the same pressure of indium trichloride, InCl$_3$, the limit is 0.66 Torr.

A glance at the equilibrium constants can hide this difference. Referred to 1 bar, they are $2.3\times10^{-4}$ for the monochloride and $3.1\times10^{-4}$ for the trichloride, which suggests that the choice hardly matters. The two reactions are
\begin{align}
\mathrm{M}:\quad & \mathrm{InCl+NH_3\rightarrow InN(s)+HCl+H_2},\\
\mathrm{T}:\quad & \mathrm{InCl_3+NH_3\rightarrow InN(s)+3\,HCl}.
\end{align}
Indium has valence one in InCl and three in InN. Reaction M must therefore oxidise the metal, and it releases H$_2$. Reaction T exchanges ligands at fixed valence and releases no H$_2$. The different products matter as much as the constants themselves.

The preference for InCl$_3$ is conditional: it depends on temperature and feed, and on hydrogen not reducing the trichloride to monochloride. The model starts with a carrier free of H$_2$ and HCl and with ammonia that does not crack. It also leaves out the gas-phase adduct InCl$_3\cdot$NH$_3$, whose possible effect is estimated later.

\section{Equilibrium constants}

The gases are ideal, with rigid rotors and harmonic vibrations. In atomic units ($\hbar=1$), with $k$ the Boltzmann constant, a molecule of mass $m$ has the partition function per volume
\begin{equation}
q=\left(\frac{mkT}{2\pi}\right)^{3/2}q_{\rm rot}\prod_i\frac{1}{1-e^{-\omega_i/kT}} .
\end{equation}
Here $q_{\rm rot}=2IkT/\sigma$ for a linear molecule with moment of inertia $I$ and symmetry number $\sigma$. For a nonlinear one $q_{\rm rot}=(\sqrt\pi/\sigma)\prod_{j=1}^{3}(2I_jkT)^{1/2}$. Energies are counted from the molecular ground state $E_0$, so the zero-point energy belongs to $E_0$.

An ideal gas of number density $p/kT$ has chemical potential $\mu=E_0+kT\ln[(p/kT)/q]$. Separating the standard pressure $p_0=1$ bar gives
\begin{equation}
\mu=\mu^\circ+kT\ln\frac{p}{p_0},\qquad
\mu^\circ=E_0-kT\ln\frac{q\,kT}{p_0}.
\end{equation}
If $h(T)$ is the thermal enthalpy above the ground state, the enthalpy at 298.15 K is $H_{298}=E_0+h(298.15\,\mathrm K)$. This fixes $E_0=H_{298}-h(298.15\,\mathrm K)$. Formation enthalpies may be used for $H_{298}$, because the elemental reference energies cancel in a balanced reaction. The solid is treated as six harmonic oscillators per formula unit, with its small pressure-volume term omitted.

At equilibrium the chemical potentials, weighted by the reaction coefficients, sum to zero. The pure solid contributes no pressure factor, so
\begin{align}
K_M&=\frac{p_{\rm HCl}\,p_{\rm H_2}}{p_{\rm InCl}\,p_{\rm NH_3}}=e^{-\Delta G_M/kT},\\
K_T&=\frac{p_{\rm HCl}^3}{p_{\rm InCl_3}\,p_{\rm NH_3}}=p_0\,e^{-\Delta G_T/kT}.
\end{align}
The factor $p_0$ appears once in $K_T$ because T has three gas molecules on the right and two on the left. Thus $K_T$ is a pressure and $K_M$ is a pure number. The statement ``$K_T$ is larger than $K_M$'' has no meaning until a standard pressure is named.

Subtracting M from T removes both InN and ammonia:
\begin{equation}
\mathrm{X}:\quad \mathrm{InCl_3+H_2\rightarrow InCl+2\,HCl},\qquad
K_X=\frac{K_T}{K_M}.
\end{equation}
The ratio is therefore a property of the gas alone. An error in the enthalpy of solid InN changes both constants by the same factor.

\section{Energies and entropies at 800 K}

The inputs are rough typical values. The formation enthalpies are $-0.78$ eV for InCl, $-3.90$ eV for InCl$_3$, $-0.48$ eV for NH$_3$, $-0.96$ eV for HCl and $-0.30$ eV for InN. The bond lengths and vibrational energies are listed in the numerical output. At 298.15 K these inputs give
\begin{align}
\Delta H_M&=-0.30-0.96+0.78+0.48=0.00\ \mathrm{eV},\\
\Delta H_T&=-0.30-3(0.96)+3.90+0.48=1.20\ \mathrm{eV}.
\end{align}
With the thermal terms at 800 K they become 0.126 and 1.253 eV. The reaction entropies are $-0.565$ and $+0.872$ meV/K. Hence
\begin{align}
\Delta G_M&=0.126+800(0.565\times10^{-3})=0.578\ \mathrm{eV},\\
\Delta G_T&=1.253-800(0.872\times10^{-3})=0.556\ \mathrm{eV},
\end{align}
where the last digit of the second line follows from unrounded inputs.

Monochloride deposition has little enthalpy cost but loses entropy. Trichloride deposition costs much more enthalpy and gains entropy. At 800 K these differences between the two reactions cancel almost completely in $\Delta G$. With $kT=0.06894$ eV,
\begin{equation}
K_M=2.29\times10^{-4},\qquad K_T=0.236\ \mathrm{Torr},\qquad K_X=1032\ \mathrm{Torr}.
\end{equation}
Referred to 1 bar, the constants are equal at 785 K. That temperature belongs to the chosen standard pressure and does not mark a change in the better feed.

The enthalpy of X controls how the preference changes with temperature. The inputs give 1.20 eV at 298.15 K. A density-functional calculation with PBE0 and the def2-TZVP basis, at the same bond lengths and with the same vibrational energies for the zero-point and thermal terms, gives 1.13 eV. It leaves out spin-orbit coupling, basis-set completion and correlation beyond the functional, and it rests on one basis, so its second decimal is not established. It supports the size of the input but is not a measurement.

\section{From constants to driving forces}

Let $P$ be the feed pressure of either chloride, $N$ that of ammonia, and $x$ the pressure of chloride consumed when equilibrium is reached. The deposition driving force is the feed pressure minus the equilibrium pressure of the chloride:
\begin{equation}
P-(P-x)=x .
\end{equation}
The feeds are dilute, so the change in total gas volume is neglected. Reaction M produces $x$ of HCl and $x$ of H$_2$, while T produces $3x$ of HCl. The equilibrium conditions become
\begin{align}
x_M^2&=K_M(P-x_M)(N-x_M),\label{mono}\\
27x_T^3&=K_T(P-x_T)(N-x_T).\label{tri}
\end{align}
The factor 27 is the cube of the three HCl molecules per deposited indium atom.

Expanding the product in \eqref{mono} and collecting powers gives
\begin{equation}
(1-K_M)x_M^2+K_M(P+N)x_M-K_MPN=0 .
\end{equation}
For $P=1$ Torr and $N=100$ Torr, the linear coefficient is $0.02311$ Torr and the constant term is $-0.02288$ Torr$^2$. The positive root is
\begin{equation}
x_M=\frac{-0.02311+\sqrt{0.02311^2+4(0.99977)(0.02288)}}{2(0.99977)}
=0.140\ \mathrm{Torr}.
\end{equation}
The cubic has the root $x_T=0.664$ Torr. Inserting the less rounded value 0.6636 Torr gives 7.89 Torr$^3$ on each side of \eqref{tri}. In pascal the driving forces are 18.7 and 88.5 Pa, a ratio of 4.7. These balances hold for the gas as a whole. At a surface fed by diffusion they hold only if all species diffuse equally fast, and H$_2$ and HCl leave faster than the chlorides arrive. With rough diffusion coefficients in nitrogen, the drop in chloride pressure at the surface becomes about 0.3 to 0.4 Torr for InCl and 0.8 to 0.9 Torr for InCl$_3$. The order stays, but the ratio falls to about 2 to 3, and the crossover temperature found below rises by some 20 to 35 K.

These roots were tested by minimising the total Gibbs energy at constant total pressure, which retains the changing number of molecules. The minima lie at 0.1402 and 0.6638 Torr, against 0.1402 and 0.6636 Torr from the equations above.

\section{The comparison that decides}

The two driving forces can be ordered without solving the cubic. Define
\begin{equation}
f(x)=\frac{27x^3}{(P-x)(N-x)} .
\end{equation}
For $0<x<\min(P,N)$ its numerator rises and its positive denominator falls, so $f$ increases. Since $f(x_T)=K_T$, the inequality $x_T>x_M$ holds exactly when $f(x_M)<K_T$. Equation \eqref{mono} gives $(P-x_M)(N-x_M)=x_M^2/K_M$, and therefore
\begin{equation}
f(x_M)=27x_M^3\,\frac{K_M}{x_M^2}=27K_Mx_M .
\end{equation}
Dividing $27K_Mx_M<K_T$ by $27K_M$ yields
\begin{equation}
x_T>x_M\quad\Longleftrightarrow\quad x_M<\frac{K_X}{27}.
\label{criterion}
\end{equation}
This compares one pressure with another and is independent of the standard pressure. In the example it reads $0.14<38$ Torr. Because $x_M<P$, any chloride feed below 38 Torr satisfies it at 800 K, within the dilute model and at equal feeds.

The reason for so wide a margin appears in the affinity, the free energy released per further formula unit deposited. If both routes have deposited the same $x$, their affinities are
\begin{align}
A_M&=kT\ln\frac{K_M(P-x)(N-x)}{x^2},\\
A_T&=kT\ln\frac{K_T(P-x)(N-x)}{27x^3}.
\end{align}
The reactant factors cancel in the difference. Using $K_X=p_0e^{-\Delta G_X/kT}$,
\begin{equation}
A_T-A_M=kT\ln\frac{K_X}{27x}
=-\Delta G_X+kT\ln\frac{p_0}{27x}.
\end{equation}
At one percent conversion, $x=0.01$ Torr, the affinities are 0.374 eV for M and 0.942 eV for T. Of the difference of 0.57 eV, only 0.02 eV comes from $-\Delta G_X$. The other 0.55 eV comes from the dilution of the products. Reaction T makes one more gas molecule than M, and at low pressure that molecule gains much more entropy than it would at 1 bar. This is why nearly equal standard constants give unequal driving forces.

When conversion is small, $P-x\simeq P$ and $N-x\simeq N$, so
\begin{equation}
x_M\simeq(K_MPN)^{1/2},\qquad x_T\simeq\left(\frac{K_TPN}{27}\right)^{1/3}.
\end{equation}
Their ratio $x_T/x_M$ varies as $(PN)^{-1/6}$: dilution strengthens the preference in this regime. The first estimate gives 0.151 Torr, close to the root. The second gives 0.96 Torr, nearly the entire feed, which contradicts its own assumption; the cubic must then be used.

\section{Temperature and the strength of the nitride}

At $P=1$ Torr and $N=100$ Torr, assuming that neither chloride condenses at the lower temperatures and that reaction X is frozen, and leaving out the dimer In$_2$Cl$_6$ and the adduct InCl$_3\cdot$NH$_3$, the deposited pressures are
\begin{center}
\begin{tabular}{ccc}
$T$ (K) & $x_M$ (Torr) & $x_T$ (Torr)\\
500 & 0.099 & 0.026\\
600 & 0.112 & 0.123\\
700 & 0.126 & 0.349\\
800 & 0.140 & 0.664\\
900 & 0.155 & 0.892
\end{tabular}
\end{center}
The relation $d\ln K/dT=\Delta H/(kT^2)$, with the standard pressure fixed, explains the columns. The small $\Delta H_M$ lets $x_M$ rise only slowly, while the large $\Delta H_T$ makes $x_T$ rise steeply. In this monomer model the curves cross at 592 K, where both driving forces are 0.110 Torr and $x_M=K_X/27$, as \eqref{criterion} requires. Below the crossing the monochloride is thermodynamically better for these feeds. Dimers strengthen this trend, because they tie up InCl$_3$ on cooling. With a rough dimerisation enthalpy of $-1.3$ eV and entropy of $-1.5$ meV/K, $x_T$ falls to 0.087 Torr at 600 K and 0.008 Torr at 500 K, and the crossing moves to about 615 K. The adduct InCl$_3\cdot$NH$_3$ also ties up the trichloride on cooling and may matter more, because ammonia is abundant. For an assumed electronic binding of 1.1 to 1.5 eV, the crossing lies roughly between 620 and 780 K, depending also on the vibrational energies assumed for the adduct. Condensation is a further limit: rough data for solid InCl$_3$ suggest that, without the adduct, a 1 Torr feed is supersaturated below about 635 to 650 K, so the entries for $x_T$ at 500 and 600 K describe a gas that would probably condense. The value of 592 K is therefore a property of the monomer model, not a prediction for a reactor. Reaction X matters too if it is not frozen: on cooling, HCl released from an InCl feed converts part of the remaining InCl to InCl$_3$. This removes HCl and, without dimers, raises the InN deposit at 500 K from 0.099 to 0.176 Torr, but it moves the monomer crossing only to 597 K.

The weak binding of InN is what makes the choice important. Lowering the enthalpy of the solid by 0.5 eV, with everything else fixed at 800 K, multiplies both constants by $e^{0.5/0.06894}\simeq1.4\times10^3$. The deposits become 0.971 Torr from InCl and 0.999 Torr from InCl$_3$. The order is unchanged, but the monochloride is now an efficient source. Its poor yield for InN therefore comes from a small $K_M$, and a more stable nitride would remove it.

\section{Hydrogen can reverse the choice}

Now let the feed contain a pressure $h$ of H$_2$ and let reaction X reach equilibrium as well. For an InCl$_3$ feed, let $a$ be the deposited InN, $s$ the InCl formed and $t$ the remaining InCl$_3$. Each deposited indium atom releases three HCl. Each reduced InCl$_3$ releases two HCl and consumes one H$_2$. The balances are
\begin{equation}
t=P-a-s,\qquad p_{\rm HCl}=3a+2s,\qquad p_{\rm H_2}=h-s .
\end{equation}
If $h=0$, a nonnegative H$_2$ pressure requires $s=0$. Without a supply of hydrogen the trichloride cannot be reduced, and \eqref{tri} stands.

For $h=P=1$ Torr the outcome is different. Before any deposition, $a=0$, $s=1-t$ and $p_{\rm H_2}=t$, with pressures in Torr. Equilibrium of X requires
\begin{equation}
4(1-t)^3=1032\,t^2,
\end{equation}
whose root is $t\simeq0.057$. The HCl pressure is then $2(1-t)\simeq1.89$ Torr. Its cube is 6.7 Torr$^3$, whereas deposition requires it to be below $K_TtN\simeq1.3$ Torr$^3$. No InN can form. In reaction T alone, HCl appears only as InN is deposited. Here the reduction has released HCl before any deposition, and this HCl opposes it.

An InCl feed also suffers from hydrogen, because H$_2$ is a product of M. When $h$ is much larger than $x_M$ and conversion is small, $x_M\simeq K_MPN/h$. At $h=10$ Torr this gives 0.0023 Torr, in agreement with the full equilibrium.

With deposition and reaction X both equilibrated, the feeds deposit equally at $h=0.79$ Torr. Below this, at 0.5 Torr, InCl$_3$ still gives 0.265 Torr and InCl gives 0.041 Torr. At 1 Torr the trichloride gives nothing and the monochloride gives 0.022 Torr. The trichloride limit remains 0.66 Torr only if two processes are too slow to occur: the reduction of InCl$_3$ in the gas, and the reverse of M on the deposited InN. The second matters because HCl and H$_2$ can otherwise turn the nitride back into InCl and ammonia.

\section{What this says about a reactor}

The example represents atmospheric-pressure halide growth of InN in nitrogen; 800 K and an ammonia-rich feed are rough but reasonable settings. Intact ammonia is a delicate assumption. Two NH$_3$ molecules yield three H$_2$ when they crack, so 0.79 Torr of H$_2$ corresponds to $0.79/(1.5\times100)=0.53$ percent of the ammonia. Hot walls can crack ammonia, so a real reactor may pass this threshold even with a hydrogen-free carrier. The trichloride then keeps its advantage only if its reduction stays incomplete during the transit to the substrate and if the reverse of M removes little InN there. Equilibrium thermodynamics cannot decide these rates.

Errors in the enthalpy of InCl$_3$ are less severe for the hydrogen-free comparison at 800 K. Lowering or raising it by 0.2 eV changes $x_T$ to 0.32 or 0.95 Torr, both above $x_M$. The same changes move the hydrogen threshold from 0.79 to 0.39 or 0.97 Torr. Using the PBE0 exchange enthalpy, with its whole difference from the input assigned to InCl$_3$, gives $x_T=0.80$ Torr and a hydrogen threshold of 0.90 Torr. The enthalpy of InN matters as well. Lowering or raising it by 0.2 eV changes $x_M$ to 0.47 or 0.035 Torr, $x_T$ to 0.95 or 0.32 Torr, and the hydrogen threshold to 0.83 or 0.44 Torr. The order without hydrogen is unchanged, but the sizes of the deposits are only as good as this input. The crossover temperature is less certain. Setting $A_T=A_M$ gives $\Delta H_X=T[\Delta S_X+k\ln(p_0/27x)]$, where the bracket varies little, so $T$ shifts nearly in proportion to $\Delta H_X$. A change of 0.2 eV in about 1.2 eV moves the crossover by roughly 100 K. At 800 K, with the rough dimerisation data used above, the indium held in In$_2$Cl$_6$ is 1.1 percent of that in InCl$_3$ in the feed and 0.4 percent after deposition. If the adduct with ammonia is left out, the dimer holds more indium than the monomer near 600 K and cannot be neglected at the crossover. A strongly bound adduct would largely replace the dimer there. At 800 K, raising the assumed adduct binding from 1.1 to 1.5 eV lowers $x_T$ from about 0.65 Torr to roughly 0.2 to 0.35 Torr, depending on the vibrational energies assumed. The hydrogen threshold falls as well. The trichloride still deposits more without hydrogen, but this order is not secure: with the stronger binding, an InCl$_3$ enthalpy lower by 0.2 eV brings $x_T$ to roughly 0.07 to 0.14 Torr, level with $x_M$ or below it.

InN itself is metastable here. Rough data give a free energy of $-0.66$ eV per formula unit for decomposition into liquid indium and nitrogen. The calculation therefore assumes that this decomposition is slow while the reactions with ammonia equilibrate. Under that assumption $x$ limits how much chloride can deposit, but it is not a growth rate. The design rule that follows is to supply InCl$_3$ in an inert carrier, above the crossover temperature for the chosen feeds but where InN still decomposes slowly, and to keep the pressures of hydrogen and HCl low both on the way to the substrate and at its surface. HCl in the feed matters because its pressure enters $K_T$ as a cube: even without hydrogen, reaction T cannot start at 800 K once the HCl pressure exceeds $(K_TPN)^{1/3}\simeq2.9$ Torr.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Growth temperature 800 K, kT = 0.06894 eV
Pressures: total 760, In chloride 1.0, NH3 100 Torr
Standard pressure 1 bar = 750.06 Torr
Rough formation enthalpies at 298.15 K (eV):
  InCl -0.78, InCl3 -3.90, NH3 -0.48, HCl -0.96, H2 0.00, InN -0.30
Rough bond lengths (angstrom): InCl 2.40, InCl3 2.29, NH3 1.01, HCl 1.27, H2 0.74
  InCl: vibrations [0.039] eV; entropy at 800 K 2.948 meV/K
  InCl3: vibrations [0.043, 0.014, 0.049, 0.049, 0.012, 0.012] eV; entropy at 800 K 4.333 meV/K
  NH3: vibrations [0.41, 0.12, 0.43, 0.43, 0.2, 0.2] eV; entropy at 800 K 2.421 meV/K
  HCl: vibrations [0.36] eV; entropy at 800 K 2.235 meV/K
  H2: vibrations [0.52] eV; entropy at 800 K 1.649 meV/K
  InN: vibrations [0.016, 0.016, 0.016, 0.065, 0.065, 0.065] eV; entropy at 800 K 0.920 meV/K
Reaction M at 800 K: dH 0.126 eV, dS -0.565 meV/K, dG 0.578 eV
Reaction T at 800 K: dH 1.253 eV, dS 0.872 meV/K, dG 0.556 eV
Reaction X at 800 K: dH 1.128 eV, dS 1.437 meV/K, dG -0.022 eV
K_M = 2.288e-04 (no unit)
K_T = 2.362e-01 Torr; divided by 1 bar: 3.149e-04
K_X = 1032.0 Torr; K_X/27 = 38.22 Torr
K_T/(1 bar) equals K_M at 785 K
Driving force InCl  x_M = 0.1402 Torr = 18.69 Pa
Driving force InCl3 x_T = 0.6636 Torr = 88.48 Pa
Ratio x_T/x_M = 4.73
Small-conversion estimate sqrt(K_M P N) = 0.1513 Torr
Gibbs minimisation: x_M 0.1402, x_T 0.6638 Torr
Affinity at 1 percent conversion: M 0.374 eV, T 0.942 eV
Equal driving forces at 592 K, both 0.1104 Torr
T (K), K_M, K_T (Torr), x_M (Torr), x_T (Torr):
  500  1.08e-04  4.89e-06  0.0986  0.0260
  600  1.40e-04  5.74e-04  0.1115  0.1230
  700  1.80e-04  1.77e-02  0.1255  0.3492
  800  2.29e-04  2.36e-01  0.1402  0.6636
  900  2.85e-04  1.79e+00  0.1550  0.8920
Fully equilibrated gas, H2 feed: deposit from InCl, from InCl3 (Torr):
  0.2: 0.07643, 0.50529
  0.5: 0.04060, 0.26542
  1.0: 0.02190, 0.00000
  10.0: 0.00228, 0.00000
Gibbs minimisation, InCl3 with 0.5 Torr H2: 0.26553 Torr
Order reverses at H2 = 0.794 Torr, cracked NH3 0.53 percent
Exchange enthalpy at 298.15 K: inputs 1.200, PBE0 1.126 eV
x_T with PBE0 exchange enthalpy: 0.7991 Torr
x_T with InCl3 enthalpy -0.2 / +0.2 eV: 0.3195 / 0.9463 Torr
Nitride bound 0.5 eV more: x_M 0.9706, x_T 0.9992 Torr
Rough dimer inputs: dH -1.3 eV, dS -1.5 meV/K
In2Cl6: In held in dimers relative to InCl3 0.38 percent
H2 rotor: log-q correction 2.53 meV
InN -> In + N2/2: rough dS 1.2 meV/K, free energy -0.66 eV
\end{verbatim}
